# Choosing a passive-quenching resistor and finding its 90 percent recharge time: a numerical check

```python
"""Passive quenching of a single-photon avalanche diode.

Result under test: a ballast R_L = V_E / I_max keeps the steady avalanche
current at or below I_max, and after the avalanche ends at breakdown the
excess bias regains 90 percent of V_E in t90 = R_L * C * ln(10).

Symbols: V_B breakdown voltage, V_E excess bias, x node voltage minus V_B,
R_D diode resistance during the avalanche, C total node capacitance.
Internal units: V, kilohm, pF, ns, mA, pC (a consistent set).
"""
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.constants import e as charge_coulomb

V_E = 5.0            # V
I_max = 0.020        # mA
C = 1.0              # pF
V_B = 30.0           # V, rough thin-junction silicon value
R_D = 1.0            # kilohm, rough
transit = 0.010      # ns, rough carrier transit time
gain_per_volt = 0.04 # growth per transit per volt, assumed for illustration
# An abrupt 30 V silicon junction is estimated to have about 0.5. The simulated
# quench times and the quench below breakdown depend on the small value here.
drift = 0.030        # V/K, rough breakdown drift
warming = 10.0       # K

R_L = V_E / I_max
t90 = R_L * C * np.log(10.0)


def recharge_time(start_excess, resistor=R_L):
    """Time from start_excess to 90 percent of V_E, avalanche off."""
    return resistor * C * np.log((V_E - start_excess) / (0.1 * V_E))


# --- Avalanche on: integrate the node equation, compare with the formulas
def integrate_on(diode_resistance, t_end, times=None):
    def rhs(t, y):
        diode_current = y[0] / diode_resistance
        return [((V_E - y[0]) / R_L - diode_current) / C, diode_current]
    return solve_ivp(rhs, (0.0, t_end), [V_E, 0.0], method="LSODA",
                     t_eval=times, rtol=1e-9, atol=1e-12)


for r_test in (0.2, 1.0, 5.0, 50.0):
    end_x = integrate_on(r_test, 40.0 * r_test * C).y[0, -1]
    current = end_x / r_test
    assert abs(current / (V_E / (R_L + r_test)) - 1.0) < 1e-5
    assert current <= I_max

I_steady = V_E / (R_L + R_D)
x_steady = I_steady * R_D
tau_on = C * R_L * R_D / (R_L + R_D)
one_tau = integrate_on(R_D, tau_on, [tau_on]).y[0, -1]
assert abs((one_tau - x_steady) / (V_E - x_steady) - np.exp(-1)) < 1e-6
pulse_charge = integrate_on(R_D, 10.0).y[1, -1]
# the supply adds a few percent to the capacitor charge within 10 ns
assert abs(pulse_charge / (C * V_E) - 1.0) < 0.05


# --- Avalanche off: find the crossing by integration
def crossing_time(start, target):
    def reached(t, y):
        return y[0] - target
    reached.terminal = True
    run = solve_ivp(lambda t, y: [(V_E - y[0]) / (R_L * C)],
                    (0.0, 20.0 * R_L * C), [start], events=reached,
                    rtol=1e-10, atol=1e-12)
    return run.t_events[0][0]


t90_integrated = crossing_time(0.0, 0.9 * V_E)
assert abs(t90_integrated / t90 - 1.0) < 1e-6
for start in (-1.0, x_steady, 1.0):
    numeric = crossing_time(start, 0.9 * V_E)
    assert abs(numeric / recharge_time(start) - 1.0) < 1e-6
total_bias_target = 0.9 * (V_B + V_E) - V_B
t_total_bias = crossing_time(0.0, total_bias_target)
assert t_total_bias < 0.5 * t90

# --- Does the avalanche end by itself? Random carrier multiplication
# Births and deaths each occur at about 1/transit per carrier, so the
# carrier number has variance rate 2*N/transit; its mean growth follows the
# excess voltage left after the drop across R_D.
current_per_carrier = charge_coulomb * 1e12 / transit   # mA


def simulate_quench(resistor, t_end, dt, trials=400, seed=7):
    rng = np.random.default_rng(seed)
    number = np.full(trials, 100.0)
    x = np.full(trials, V_E)
    quench_time = np.full(trials, np.nan)
    quench_x = np.full(trials, np.nan)
    for step in range(int(round(t_end / dt))):
        current = current_per_carrier * number
        growth = gain_per_volt / transit * (x - current * R_D)
        noise = np.sqrt(2.0 * number * dt / transit)
        new = number * np.exp(growth * dt)
        new = new + noise * rng.standard_normal(trials)
        x = x + dt * ((V_E - x) / resistor - current) / C
        just_died = (new < 1.0) & (number > 0.0)
        number = np.where(new < 1.0, 0.0, new)
        quench_time[just_died] = (step + 1) * dt
        quench_x[just_died] = x[just_died]
        if not number.any():
            break
    return quench_time, quench_x


window = 300.0
tq, xq = simulate_quench(R_L, window, 0.005)
tq_fine, xq_fine = simulate_quench(R_L, window, 0.0025, seed=8)
R_small = R_L / 10.0
tq_small, _ = simulate_quench(R_small, window, 0.005)
quenched = np.mean(np.isfinite(tq))
quenched_small = np.mean(np.isfinite(tq_small))
assert quenched > 0.95
assert quenched_small < 0.05
# sampling error and finite time step allow a loose agreement only
assert abs(np.nanmean(tq_fine) / np.nanmean(tq) - 1.0) < 0.25
ok = np.isfinite(tq)
recharge_random = recharge_time(xq[ok])
dead_time = tq[ok] + recharge_random
assert abs(recharge_random.mean() / t90 - 1.0) < 0.10

# --- Other neglected effects
t_junction = quad(lambda x: R_L * C * np.sqrt(V_B / (V_B + x)) / (V_E - x),
                  0.0, 0.9 * V_E)[0]
V_E_warm = V_E - drift * warming
I_warm = V_E_warm / (R_L + R_D)

print(f"Excess bias: {V_E:.1f} V; breakdown (rough): {V_B:.0f} V")
print(f"Current limit: {1e3*I_max:.1f} microampere")
print(f"Total capacitance: {C:.1f} pF")
print(f"Diode resistance (rough): {R_D:.1f} kilohm")
print(f"Chosen ballast resistor: {R_L:.1f} kilohm")
print(f"Resistor for exactly the limit with R_D: {R_L-R_D:.1f} kilohm")
print(f"Steady current with R_D: {1e3*I_steady:.2f} microampere")
print(f"Steady node excess: {1e3*x_steady:.1f} mV")
print(f"Peak diode current V_E/R_D: {V_E/R_D:.1f} mA")
print(f"Discharge time constant: {tau_on:.3f} ns")
print(f"Capacitor charge C*V_E: {C*V_E:.2f} pC")
print(f"Diode charge in first 10 ns: {pulse_charge:.2f} pC")
print(f"Recharge time constant: {R_L*C:.1f} ns")
print(f"ln(10): {np.log(10):.4f}")
print(f"90 percent recharge time, formula: {t90:.1f} ns")
print(f"90 percent recharge time, integrated: {t90_integrated:.1f} ns")
print(f"Same in microseconds: {t90/1e3:.3f} microsecond")
print(f"Recharge from steady node excess: {recharge_time(x_steady):.1f} ns")
print(f"Excess at 90 percent of total bias: {total_bias_target:.2f} V")
print(f"Time to 90 percent of total bias: {t_total_bias:.1f} ns")
print(f"Excess after one time constant: {V_E*(1-np.exp(-1)):.2f} V")
print(f"Transit time (rough): {1e3*transit:.0f} ps")
print(f"Growth per transit per volt (assumed, low for silicon): {gain_per_volt:.2f}")
print(f"Carriers at steady current: {I_steady/current_per_carrier:.0f}")
print(f"Simulation window: {window:.0f} ns; trials: {len(tq)}")
print(f"Quenched fraction, chosen resistor: {quenched:.3f}")
print(f"Small comparison resistor: {R_small:.1f} kilohm")
print(f"Its steady current: {1e3*V_E/(R_small+R_D):.0f} microampere")
print(f"Quenched fraction, small resistor: {quenched_small:.3f}")
print(f"Mean quench time after trigger: {np.nanmean(tq):.1f} ns")
print(f"Mean quench time, half time step: {np.nanmean(tq_fine):.1f} ns")
print(f"Node excess at quench, mean: {np.nanmean(xq):.3f} V")
print(f"Node excess at quench, spread: {np.nanstd(xq):.3f} V")
print(f"Mean recharge from random quench: {recharge_random.mean():.1f} ns")
print(f"Mean time trigger to 90 percent: {dead_time.mean():.1f} ns")
print(f"Recharge if all C is abrupt junction: {t_junction:.1f} ns")
print(f"Breakdown drift (rough): {1e3*drift:.0f} mV/K")
print(f"Excess bias after {warming:.0f} K warming: {V_E_warm:.2f} V")
print(f"Steady current after warming: {1e3*I_warm:.2f} microampere")
print("all good")
```

Running it gives:

```
Excess bias: 5.0 V; breakdown (rough): 30 V
Current limit: 20.0 microampere
Total capacitance: 1.0 pF
Diode resistance (rough): 1.0 kilohm
Chosen ballast resistor: 250.0 kilohm
Resistor for exactly the limit with R_D: 249.0 kilohm
Steady current with R_D: 19.92 microampere
Steady node excess: 19.9 mV
Peak diode current V_E/R_D: 5.0 mA
Discharge time constant: 0.996 ns
Capacitor charge C*V_E: 5.00 pC
Diode charge in first 10 ns: 5.16 pC
Recharge time constant: 250.0 ns
ln(10): 2.3026
90 percent recharge time, formula: 575.6 ns
90 percent recharge time, integrated: 575.6 ns
Same in microseconds: 0.576 microsecond
Recharge from steady node excess: 574.6 ns
Excess at 90 percent of total bias: 1.50 V
Time to 90 percent of total bias: 89.2 ns
Excess after one time constant: 3.16 V
Transit time (rough): 10 ps
Growth per transit per volt (assumed, low for silicon): 0.04
Carriers at steady current: 1243
Simulation window: 300 ns; trials: 400
Quenched fraction, chosen resistor: 1.000
Small comparison resistor: 25.0 kilohm
Its steady current: 192 microampere
Quenched fraction, small resistor: 0.000
Mean quench time after trigger: 10.4 ns
Mean quench time, half time step: 10.4 ns
Node excess at quench, mean: -0.126 V
Node excess at quench, spread: 0.036 V
Mean recharge from random quench: 581.9 ns
Mean time trigger to 90 percent: 592.3 ns
Recharge if all C is abrupt junction: 548.8 ns
Breakdown drift (rough): 30 mV/K
Excess bias after 10 K warming: 4.70 V
Steady current after warming: 18.73 microampere
all good
```
